First-passage flights in protective spheres for interstitial kinetic Monte Carlo

A hop-by-hop simulation of an interstitial spends most of its effort where nothing happens. Take a silicon self-interstitial at 800 °C, released 8 nm from the axis of a rod-like {311} defect. The rod captures at a radius of 2 nm, and a surrounding cylinder of radius 20 nm removes whatever reaches it. With hops of 0.384 nm, one history takes on average about 1900 hops and 0.78 µs. Its result is one fate and one time. In a simulation of an anneal the cost adds up quickly: each interstitial makes about 2.4 × 10⁹ hops per second for as long as it is mobile.

The obvious cure is a longer hop. Draw a sphere of radius R around the interstitial, move it to the surface in one event, and advance the clock by an exponential waiting time with the right mean. This gives the correct diffusivity, but the wrong clock. A real interstitial needs many hops to reach the surface, so very early arrivals are strongly suppressed, whereas an exponential law has its greatest density at time zero. The waiting-time law must therefore be derived, along with the conditions under which the exit point is uniform.

**What the long move must reproduce**

Let each hop have length λ and go with equal probability along ±x, ±y or ±z, and let the total hop rate be Γ, without memory. If the interstitial is at X and hops by h, then

|X + h|² = |X|² + 2X·h + λ².

The middle term averages to zero, so each hop adds λ² to the mean square distance, wherever it starts. For a start at the centre this may be summed up to the exit, because the mean number of hops N before leaving a bounded sphere is finite:

⟨|X_exit|²⟩ = λ²N.

Each hop takes a mean time 1/Γ, so ⟨t⟩ = N/Γ. With

D = Γλ²/6,

this becomes

⟨|X_exit|²⟩ = 6D⟨t⟩.

A flight that ends at distance R after a mean time R²/(6D) obeys the same relation, so replacing hops by flights does not bias the diffusivity.

To find the whole law, write the balance for the probability density p of the hopping particle:

∂p/∂t = (Γ/6) Σ_h [p(r − h) − p(r)].

In a Taylor expansion the odd terms cancel between +h and −h. What remains is

∂p/∂t = D[∇²p + (λ²/12)(∂⁴p/∂x⁴ + ∂⁴p/∂y⁴ + ∂⁴p/∂z⁴) + …].

The first term is isotropic. The second has only cubic symmetry, and for a density that varies over a length R it is smaller by a factor of order (λ/R)². The replacement is thus exact for continuous isotropic diffusion and asymptotic for hops with R ≫ λ. The last hop also overshoots the surface, which gives a further correction of order λ/R.

**The exit time**

Place the interstitial at the centre at t = 0, and let its density c(r,t) vanish at r = R, since a particle that arrives there has finished its flight. The spherical diffusion equation

∂c/∂t = (D/r²) ∂/∂r (r² ∂c/∂r)

simplifies with u = rc. From ∂c/∂r = u′/r − u/r² follows r²∂c/∂r = ru′ − u, whose derivative is ru″. Hence

∂u/∂t = D ∂²u/∂r², u(0,t) = u(R,t) = 0.

The condition at r = 0 holds because c is finite there for t > 0. With the scaled time x = Dt/R², the solution is

u = Σ_{n≥1} A_n sin(nπr/R) exp(−n²π²x).

The coefficients follow from the initial state:

A_n = (2/R) ∫₀ᴿ rc(r,0) sin(nπr/R) dr
= (2/R) ∫₀ᴿ 4πr²c(r,0) [sin(nπr/R)/(4πr)] dr.

The factor 4πr²c dr is a unit probability concentrated at r = 0, where the bracket tends to (nπ/R)/(4π) = n/(4R). So A_n = n/(2R²), and

c = [1/(2R²r)] Σ n sin(nπr/R) exp(−n²π²x).

The probability of still being inside is S = ∫₀ᴿ 4πr²c dr. It needs the integral

∫₀ᴿ r sin(nπr/R) dr = −(R²/nπ) cos nπ = (−1)ⁿ⁺¹R²/(nπ),

where the remaining cosine integral vanishes. Therefore

S(x) = 2 Σ_{n≥1} (−1)ⁿ⁺¹ exp(−n²π²x).

At late times one term survives, S ≈ 2 exp(−π²x): the interstitial has forgotten its start and leaves at the constant rate π²D/R². At early times the series converges slowly, and a second form is needed.

Let m(r) = ⟨exp(−st)⟩ for an interstitial that starts at radius r. During a short time dt the clock contributes a factor 1 − s dt and diffusion changes the mean of m by D∇²m dt, so that

D∇²m = sm, m(R) = 1.

For v = rm this reads v″ = (s/D)v. The solution that is finite at the centre is m = R sinh(kr)/[r sinh(kR)], with k = √(s/D). For r → 0, with q = kR,

⟨exp(−st)⟩ = q/sinh q.

Since sinh q = q(1 + q²/6 + q⁴/120 + …), the inverse is

q/sinh q = 1 − q²/6 + (1/36 − 1/120)q⁴ − … = 1 − q²/6 + 7q⁴/360 − ….

Comparison with 1 − s⟨t⟩ + s²⟨t²⟩/2, using q² = sR²/D, gives

⟨t⟩ = R²/(6D), ⟨t²⟩ = 7R⁴/(180D²).

The variance is (7/180 − 5/180)R⁴/D² = R⁴/(90D²). Divided by the squared mean it is 36/90 = 2/5, where the exponential law gives 1.

The transform of 1 − S is (1/s)q/sinh q. With sinh q = e^q(1 − e^(−2q))/2 and a geometric series,

(1/s) q/sinh q = [2R/√(Ds)] Σ_{k≥0} exp[−(2k+1)R√(s/D)].

To invert this, consider h(a,t) = exp(−a²/4t)/√(πt) for a > 0. It satisfies ∂h/∂t = ∂²h/∂a² and vanishes as t → 0, so its transform H satisfies sH = H″ and, being bounded at large a, equals C exp(−a√s). At a = 0 the substitution t = y² gives C = (2/√π)∫₀^∞ exp(−sy²) dy = 1/√s. With a = (2k+1)R/√D,

1 − S(x) = [2/√(πx)] Σ_{k≥0} exp[−(2k+1)²/(4x)].

This shows how badly the exponential clock fails. At x = 0.01 it would have released 1 − exp(−0.06), about 6 %, of the interstitials. For continuous diffusion the fraction is 11.3 exp(−25), about 2 × 10⁻¹⁰. Hops of 0.384 nm in a sphere of 10 nm give about 2 × 10⁻⁹: so early, the continuum law is poor in relative terms, but the fraction is negligible either way.

**The exit point**

For isotropic diffusion from the centre, a rotation about the centre changes neither the start, nor the sphere, nor the equation of motion. The exit points belonging to any chosen exit time therefore have a rotation-invariant distribution, which is the uniform one. As it is the same for every exit time, point and time are independent and may be drawn separately. The area between two values of cosθ is 2πR² times their difference, so with uniform random numbers V and W

cosθ = 2V − 1, φ = 2πW.

The centre is essential. For a start at distance s from it along x, the mean of x does not change during the walk, so the mean exit coordinate is s and not zero. A sphere must be drawn afresh around the interstitial for each flight.

Hops have only cubic symmetry, so uniformity has to be examined for them. The hop balance was solved inside a sphere of R = 10 nm, or 26 hop lengths. Let n be the unit vector to the exit point. On a uniform sphere the mean of n_z⁴ is ½∫₋₁¹ c⁴ dc = 1/5, so n_x⁴ + n_y⁴ + n_z⁴ averages 3/5. The hops give 0.5997 for exits before the median time and 0.5996 for those after it. Only the very earliest exits clearly favour the hop axes: for those up to x = 0.02, about 3 in 100 000, the mean is 0.627. The start 1.92 nm off centre gives a mean exit cosine of 0.190, which is 1.92 nm divided by the rms exit distance of 10.126 nm.

The same solution tests the clock. The mean number of hops is 695, against (R/λ)² = 678. The excess is the overshoot: 695λ² is the square of 10.126 nm. The ratio of variance to squared mean is 0.4007. If each hop is counted at its mean duration 1/Γ, and x is computed with the rms exit distance in place of R, the survival curve of the hops differs from S(x) by at most 0.0006 for x between 0.02 and 0.5.

**Drawing one flight**

The value of S at the exit time is itself uniformly distributed, because the probability that S(t) falls below U is U. So one draws U and solves S(x) = U. Up to x = 0.6 a table of the short-time form serves. Beyond it x = −ln(U/2)/π² suffices, since the next term of S is smaller by exp(−3π²x), about 2 × 10⁻⁸ at x = 0.6.

For the example the migration energy is 0.9 eV and the prefactor 0.01 cm²/s. At 1073.15 K, kT = 0.09248 eV, and

D = 0.01 exp(−0.9/0.09248) cm²/s = 5.93 × 10⁻⁷ cm²/s = 5.93 × 10⁷ nm²/s.

For R = 10 nm the unit of time is R²/D = 1.685 µs, and the mean flight lasts one sixth of it, 0.281 µs. Take U = 0.30, V = 0.80 and W = 0.25. The one-term formula gives x = −ln(0.15)/π² = 0.1922, and the full law x = 0.1919. Then

t = 0.1919 × 1.685 µs = 0.323 µs.

The direction has cosθ = 0.6, sinθ = 0.8 and φ = π/2, so the interstitial reappears at (0, 8, 6) nm from its starting point. In this time a hopping interstitial makes on average Γt = 6x(R/λ)², or about 780, hops. One event has replaced them.

**When a flight is interrupted**

So far the sphere has been left in peace. In a simulation with several mobile defects, each has its own sphere. The spheres must not overlap and must stay further apart than the reach of any reaction. The defects then move independently, and the earliest exit is carried out first. A uniform change of temperature needs no interruption, since x then simply stands for the integral of D dt/R². But sooner or later a defect lands beside a sphere and needs room while the flight inside is unfinished.

It would be wrong to leave that interstitial at its centre, or to send it early to its exit point. What is known is that it has not yet left. Its radius therefore follows 4πr²c divided by S. With ξ = r/R, the density is

w(ξ) = [2πξ/S(x)] Σ_{n≥1} n sin(nπξ) exp(−n²π²x),

and the direction is uniform by the same symmetry as before. After this draw the old exit time must be discarded and a new sphere begun: the new position carries all the information that a memoryless walk needs. The moment of interruption may depend on the other defects and on the fact that the exit has not occurred, but not on the value of the exit time still to come.

At x = 0.1 the hop solution gives a mean square radius of 0.3673 for the survivors, in units of the mean square exit distance. The density above gives 0.3674.

**How large, and how close**

A flight should be as long as possible, yet must not hide an encounter. Before its last hop a hopping interstitial is inside the sphere, so its exit lies less than λ beyond the surface. The radius is therefore set to

R = (distance to the nearest absorber) − λ.

Close to an absorber R shrinks and the gain is lost. A flight replaces about (R/λ)² hops, so it pays when this number exceeds the computing cost of a flight measured in hops. In the example flights are used for R ≥ 3λ = 1.15 nm, and ordinary hops below that.

At this lower limit the continuum picture is crude. For the smallest sphere some lattice points lie exactly on the surface, and the result depends on how they are counted. If they count as inside, as in the numerical output, hops leave after 11.6 steps on average instead of 9, and the quartic mean is 0.661 instead of 0.600, so exits favour the hop axes. If they count as outside, both deviations are smaller. The relation ⟨|X_exit|²⟩ = 6D⟨t⟩ still holds for both kinds of motion. Whether the remaining errors matter has to be judged by what the simulation is for, here capture by a defect.

**Capture by a rod**

For a long rod of radius a in an absorbing cylinder of radius b, only the distance ρ from the axis matters. In the continuum the capture probability P does not change on average as the interstitial moves, so P″ + P′/ρ = 0. Hence ρP′ is constant and P is linear in ln ρ. With P(a) = 1 and P(b) = 0,

P = ln(b/ρ)/ln(b/a) = ln 2.5/ln 10 = 0.398

for a = 2 nm, b = 20 nm and ρ = 8 nm. The mean lifetime T falls by dt during each dt, so D(T″ + T′/ρ) = −1, or (ρT′)′ = −ρ/D. Two integrations give T = −ρ²/(4D) + A ln ρ + B, and T(a) = T(b) = 0 fixes

T = [b² − ρ² − (b² − a²)P]/(4D).

The numbers are (400 − 64 − 396 × 0.398)/4 = 44.6 nm², and division by D gives 0.752 µs.

The three simulations share the geometry, D and λ; the errors are one standard error.

Hops alone: P = 0.387 ± 0.003, T = 0.778 ± 0.005 µs.
With spheres: P = 0.385 ± 0.002, T = 0.782 ± 0.003 µs.
With interruptions: P = 0.389 ± 0.002, T = 0.780 ± 0.003 µs.

In the last case each flight had an even chance of being interrupted at x = 0.1 if it was still under way. Both accelerated versions agree with the hops within the statistical error, and the standard deviations of the lifetime, 0.645, 0.652 and 0.652 µs, agree to about 1 %. Any error from the small spheres is below what these runs resolve.

All three differ from the continuum values, with lifetimes about 4 % longer. The cause is overshoot at the absorbers, where every version hops. In the hop run the geometric mean stopping radii are 1.86 and 20.14 nm. Put into the two formulas, they give 0.388 and 0.783 µs. These radii come from the run itself, so this explains the shift but does not predict it.

The hop run needs 1879 events per interstitial. With spheres there are 38.6 hops and 13.6 flights, 36 times fewer events; with interruptions the factor is 32. The saving in computing time is smaller. If a flight costs as much as ten hops, so that the smallest flights roughly break even, it is 1879/(38.6 + 136), about 11.

**What spoils the sphere**

An extended defect acts beyond its capture radius through its elastic field. In an interaction energy E the force F = −∇E causes a drift velocity DF/kT. Let g(r) be the mean time spent per unit volume at r before exit. The mean exit displacement along y is then

⟨y⟩ = (D/kT) ∫ g F_y d³r.

To first order in the field, g is that of free diffusion: it depends on r alone and integrates to R²/(6D). If E satisfies Laplace's equation, so does F_y, and its average over every spherical shell is its value at the centre. Hence

⟨y⟩ = F_y(0)R²/(6kT), ⟨cosθ⟩ = F_y(0)R/(6kT),

with θ now measured from y. The mean exit time has no first-order change. Free diffusion from r has the mean exit time (R² − r²)/(6D), with gradient −r/(3D), so the change is −(1/3kT)∫ g F·r d³r. The function F·r also satisfies Laplace's equation and is zero at the centre, so the integral vanishes.

Take a dislocation 13 nm from the centre of the 10 nm sphere, with E = −Kη/(x² + η²), where η is the distance from the core along y and K = 0.25 eV nm is a rough strength. This E is −K times the η-derivative of ln√(x² + η²), and so satisfies Laplace's equation away from the core. The force at the centre is K/13² = 0.00148 eV/nm, and ⟨cosθ⟩ = 0.00148 × 10/(6 × 0.09248) = 0.027. A hop equation solved in this field on a 1 nm mesh gives 0.028, and a mean exit time shorter by 0.11 %; on a mesh of 1/3 nm these become 0.0275 and 0.08 %, so about half of the excess over 0.027 comes from the coarse mesh. At a hundredth of the strength the displacement agrees with the first-order formula to 0.6 %, when R² is replaced by the mean square exit distance. The small mean cosine hides a larger local excess of exits on the side facing the core, where E falls to −0.9 kT: within 15° of that direction there are about 30 % more exits than without the field. Spheres near a strong dislocation should therefore be smaller than the free distance allows.

Dopants can also spoil the sphere. The 10 nm sphere holds on average 0.004 dopant atoms at 10¹⁵ cm⁻³, but 4.2 at 10¹⁸ cm⁻³, so there it is not empty. If an encounter means landing on a dopant's site, its probability per flight cannot exceed the mean number of hops times the dopant fraction Cλ³. This bound is 4 × 10⁻⁵ in the first case and 4 % in the second; a longer capture range would raise it. In doped regions the dopants must be counted among the absorbers when R is chosen, and the spheres shrink accordingly.

**The example beside real silicon**

The migration energy, prefactor and hop length are rough values for a silicon self-interstitial, whose diffusivity is poorly known. The six hop directions along the cube axes are a simplification as well: they do not follow the network of interstitial sites in the silicon lattice. In this model D scales all times as 1/D and leaves capture probabilities and event counts unchanged. A temperature ramp of 250 K/s changes D by less than one part in a million during a mean flight. Real {311} defects have finite length and may have reaction barriers, the interstitial can change its charge state, and strain can make D anisotropic; none of this is included. In devices the assumption of an empty sphere can fail completely. At 10²⁰ cm⁻³, as in a heavily doped source or drain, the same sphere would hold about 420 dopants, and the bound on encounters exceeds one. The 36-fold saving belongs to the geometry of this example, with a single interstitial in otherwise empty, lightly doped silicon. Impurities that trap interstitials, such as carbon, and the other interstitials and clusters of an implanted layer limit the spheres just as dopants do. The full set of values is in the numerical output below.

Computed values

```
temperature 1073.15 K, kT 0.09248 eV
migration energy 0.9 eV, prefactor 0.01 cm2/s (rough)
diffusivity 5.934e-07 cm2/s, hop length 0.384 nm, hop rate 2.415e+09 1/s
sphere radius 10.0 nm, (radius/hop)^2 = 678.2
mean flight time 0.2808 us, median 0.2339 us
scaled time: mean 0.166667, second moment 0.038889, median 0.13879
sampler, 400000 draws: mean 0.16689, std 0.10535
worked flight: random numbers 0.3, 0.8, 0.25
  scaled time 0.19187, time 0.3233 us
  exit point x, y, z = 0.000, 8.000, 6.000 nm
HOP MASTER EQUATION IN THE SPHERE
mean hops to exit 695.37, rms exit distance 10.126 nm
variance/mean^2 of exit time: hops 0.4007, law 0.4000
largest survival difference, hops against law 0.00056
mean of nx^4+ny^4+nz^4 at exit 0.59965 (uniform 0.60000)
  exits before median 0.59970, after median 0.59959
105 * mean of nx^2 ny^2 nz^2 at exit 1.0022 (uniform 1)
start 1.92 nm off centre: mean exit cosine 0.1896
survivors at scaled time 0.0999: mean (r/R)^2 hops 0.36728, law 0.36736
smallest sphere 1.152 nm: mean hops 11.62, quartic mean 0.6613
ROD CAPTURE
rod radius 2.0 nm, start 8.0 nm, outer cylinder 20.0 nm
hop by hop: capture 0.3867 +- 0.0034, lifetime 0.7782 +- 0.0046 us
  std of lifetime 0.6448 us, hops 1879.3, flights 0.00
with spheres: capture 0.3845 +- 0.0024, lifetime 0.7823 +- 0.0033 us
  std of lifetime 0.6516 us, hops 38.6, flights 13.58
half interruptible: capture 0.3886 +- 0.0024, lifetime 0.7804 +- 0.0033 us
  std of lifetime 0.6522 us, hops 40.4, flights 17.79
continuum: capture 0.3979, lifetime 0.7516 us
mean stopping radii (geometric) 1.859 and 20.141 nm
continuum with these radii: capture 0.3875, lifetime 0.7828 us
events saved: factor 36.0
events saved with interruptions: factor 32.3
NEGLECTED EFFECTS, 10 nm SPHERE
dislocation 13.0 nm from centre, strength 0.25 eV nm (rough)
  weak field (1/100): exit shift 2.8324e-03 nm, first order 2.8168e-03 nm
  full field: mean exit cosine 0.0281, first order 0.0267
  full field: change of mean exit time -0.11 %
dopants 1e+15 cm-3: 4.189e-03 in sphere, encounter chance below 3.94e-05
dopants 1e+18 cm-3: 4.189e+00 in sphere, encounter chance below 3.94e-02
ramp 250.0 K/s: relative change of D in one mean flight 6.37e-07
```
